\section*{LO-Phonon Absorption at the Band Bottom and the Low-Temperature Polar Mobility}

\section{A mobility that rises seventeenfold}

Take a lightly doped epitaxial GaAs film, described by rough typical parameters, and let its electrons scatter from longitudinal optical (LO) phonons alone. The calculated mobility is $2.44\times10^{5}$ cm$^2$/Vs at 100 K and $4.16\times10^{6}$ cm$^2$/Vs at 60 K. The temperature has fallen by a factor 0.6, and the mobility has risen by a factor 17.

An electron near the band bottom has too little energy to emit an LO phonon. It can absorb one, provided that one is present, and the number of phonons per mode,
\begin{equation}
N=\frac{1}{e^{\hbar\omega/k_BT}-1},
\end{equation}
falls from $1.56\times10^{-2}$ to $9.5\times10^{-4}$ between the two temperatures. For an electron at rest the absorption rate is
\begin{equation}
W_0=2\alpha\omega N ,
\label{W0}
\end{equation}
where $\alpha$ is the Froehlich coupling constant. This scattering rate is thermally activated. The mobility is not activated in the sense used for hopping, where it grows on heating: here it grows on cooling, roughly as $e^{+\hbar\omega/k_BT}$.

A scattering rate is not yet a mobility. An electron that absorbs a phonon soon emits one again, and it must be shown that this round trip destroys its direction of motion.

\section{Model and coupling constant}

The band is parabolic with mass $m$, the LO phonons have a single frequency $\omega$ and stay in equilibrium, the carriers are non-degenerate, and the electric field is weak. Phonons of a single frequency change the electron energy only in steps of $\hbar\omega$, so they cannot by themselves maintain a Maxwell distribution in a steady field. A weak additional process, such as acoustic-phonon scattering or collisions between carriers, is assumed to maintain it without otherwise affecting the polar mobility. This is an idealization: frequent collisions between carriers would also pass momentum to electrons above $\hbar\omega$, where phonon emission destroys it, and so lower the mobility. The coupling is
\begin{equation}
H_{\rm int}=\sum_{\mathbf q}\left(V_{\mathbf q}a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+{\rm h.c.}\right).
\end{equation}

To find $V_{\mathbf q}$, place two static electrons at $\mathbf r_1$ and $\mathbf r_2$. Each mode then feels a linear term with $g=V_{\mathbf q}(e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2})$. Completing the square,
\begin{equation}
\hbar\omega a^\dagger a+ga+g^*a^\dagger
=\hbar\omega\Big(a^\dagger+\frac{g}{\hbar\omega}\Big)\Big(a+\frac{g^*}{\hbar\omega}\Big)-\frac{|g|^2}{\hbar\omega},
\end{equation}
so the energy drops by $|g|^2/\hbar\omega$. The part that depends on $\mathbf r=\mathbf r_1-\mathbf r_2$ is
\begin{equation}
U_{\rm ph}(\mathbf r)=-\frac{2}{\hbar\omega}\sum_{\mathbf q}|V_{\mathbf q}|^2\cos\mathbf q\cdot\mathbf r .
\end{equation}
The lattice must turn the high-frequency repulsion, screened by $\epsilon_\infty$, into the static one, screened by $\epsilon_s$. In a volume $\Omega$ the difference of the two Coulomb energies is
\begin{equation}
U_{\rm ph}(\mathbf r)=-\sum_{\mathbf q}\frac{e^2}{\epsilon_0\Omega q^2}
\Big(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\Big)\cos\mathbf q\cdot\mathbf r .
\end{equation}
Comparing term by term,
\begin{equation}
|V_{\mathbf q}|^2=\frac{e^2\hbar\omega}{2\epsilon_0\Omega q^2}\Big(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\Big)
\equiv\frac{4\pi\alpha(\hbar\omega)^2}{\Omega q_0q^2},\qquad q_0=\sqrt{\frac{2m\omega}{\hbar}} .
\label{V}
\end{equation}
The wave number $q_0$ is that of an electron with energy $\hbar\omega$. Solving the identity for $\alpha$,
\begin{equation}
\alpha=\frac{e^2q_0}{8\pi\epsilon_0\hbar\omega}\Big(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\Big).
\label{alpha}
\end{equation}

\section{The rate at the band bottom}

An electron with $\mathbf k=0$ that absorbs a phonon $\mathbf q$ ends with wave vector $\mathbf q$. The golden rule gives
\begin{equation}
W_0=\frac{2\pi}{\hbar}N\sum_{\mathbf q}|V_{\mathbf q}|^2\,\delta\!\Big(\frac{\hbar^2q^2}{2m}-\hbar\omega\Big).
\end{equation}
Replace the sum by $\Omega/(2\pi)^3\int4\pi q^2dq$. The $q^2$ of phase space cancels the $1/q^2$ of the coupling. With $s=q/q_0$,
\begin{align}
W_0&=\frac{2\pi}{\hbar}N\,\frac{1}{2\pi^2}\,\frac{4\pi\alpha(\hbar\omega)^2}{q_0}\;
\frac{q_0}{\hbar\omega}\int_0^\infty ds\,\delta(s^2-1)\\
&=4\alpha\omega N\cdot\tfrac12=2\alpha\omega N ,
\end{align}
because $\delta(s^2-1)$ contributes $1/(2s)=1/2$ at $s=1$. The rate stays finite although the density of states vanishes at the band bottom: what counts is the density of final states, which lie at $\hbar\omega$.

The delta function stands for long times. Before that limit, the transition probability is
\begin{equation}
P(t)=\frac{N}{\hbar^2}\sum_{\mathbf q}|V_{\mathbf q}|^2\,\frac{\sin^2(\Delta_qt/2)}{(\Delta_q/2)^2},\qquad
\Delta_q=\frac{\hbar q^2}{2m}-\omega .
\end{equation}
For the film at 100 K, direct integration over $q$ gives a mean growth rate of $1.2194\times10^{11}$ s$^{-1}$ between $\omega t=200$ and $400$. Equation (\ref{W0}) gives $1.2193\times10^{11}$ s$^{-1}$.

\section{Electrons with thermal energy}

Let $\kappa=k/q_0$, so that $E=\hbar\omega\kappa^2$, and let $\kappa'$ belong to the final state: $\kappa'^2=\kappa^2+1$ for absorption, $\kappa'^2=\kappa^2-1$ for emission. The phonon factor is $N$ or $N+1$. The energy delta function contributes $1/(2\hbar\omega\kappa')$, and the phase space $q_0^3\kappa'^2$. With $c$ the cosine of the scattering angle, the rate divided by its phonon factor is
\begin{equation}
\frac{2\pi}{\hbar}\frac{4\pi\alpha(\hbar\omega)^2}{8\pi^3}\frac{\kappa'}{2\hbar\omega}\,2\pi\!\int_{-1}^{1}\!\frac{dc}{\kappa^2+\kappa'^2-2\kappa\kappa'c}
=2\alpha\omega\,\frac{1}{2\kappa}\ln\left|\frac{\kappa+\kappa'}{\kappa-\kappa'}\right| .
\end{equation}
Since $|\kappa'^2-\kappa^2|=1$, the argument of the logarithm equals $(\kappa+\kappa')^2$. For absorption $\ln(\kappa+\sqrt{\kappa^2+1})=\operatorname{arsinh}\kappa$; for emission $\ln(\kappa+\sqrt{\kappa^2-1})=\operatorname{arcosh}\kappa$. Hence
\begin{align}
W_{\rm abs}&=2\alpha\omega N\,a(\kappa), & a(\kappa)&=\frac{\operatorname{arsinh}\kappa}{\kappa},\label{abs}\\
W_{\rm em}&=2\alpha\omega(N+1)\,b(\kappa), & b(\kappa)&=\frac{\operatorname{arcosh}\kappa}{\kappa}\quad(\kappa>1).\label{em}
\end{align}
As $\kappa\to0$, $a\to1$ and the band-bottom rate returns.

Consider now a state $\kappa$ and the state $\kappa'=\sqrt{\kappa^2+1}$ above it. Because $\operatorname{arcosh}\kappa'=\operatorname{arsinh}\kappa$,
\begin{equation}
\kappa' b(\kappa')=\kappa\, a(\kappa).
\label{db}
\end{equation}
The density of states is proportional to $\kappa$, and $N=(N+1)e^{-\hbar\omega/k_BT}$. Upward and downward flows therefore balance in the Maxwell distribution, as they must in equilibrium.

The mean cosine $\bar c$ follows from the weight $1/(1-\beta c)$ with $\beta=2\kappa\kappa'/(\kappa^2+\kappa'^2)$. Expanding in $\beta$,
\begin{equation}
\bar c=\frac{\int c(1+\beta c+\dots)\,dc}{\int(1+\beta c+\dots)\,dc}=\frac{\beta}{3}+O(\beta^3)=\frac{2\kappa}{3}+O(\kappa^3).
\label{cbar}
\end{equation}
A slow electron thus absorbs into nearly all directions equally. The weight is symmetric in $\kappa$ and $\kappa'$, so emission back to the lower state has the same $\bar c$.

\section{From scattering to mobility}

Let $\mathbf X(\mathbf k)$ be the mean displacement that an electron now in state $\mathbf k$ will still accumulate before its direction is forgotten. In a short time $dt$ it moves by $\mathbf v\,dt$ and may scatter:
\begin{equation}
\mathbf X(\mathbf k)=\mathbf v\,dt+\Big(1-dt\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\Big)\mathbf X(\mathbf k)
+dt\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\mathbf X(\mathbf k').
\end{equation}
Cancelling $\mathbf X(\mathbf k)$ and dividing by $dt$,
\begin{equation}
\mathbf v=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\left[\mathbf X(\mathbf k)-\mathbf X(\mathbf k')\right].
\label{X}
\end{equation}
The diffusion constant is $D=\int_0^\infty\langle v_x(0)v_x(t)\rangle dt=\langle v_xX_x\rangle$. In equilibrium under a weak force $f$ the density obeys $n'=nf/k_BT$, and the drift current $n\mu f/e$ must cancel the diffusion current $-Dn'$. This gives $\mu=eD/k_BT$.

By isotropy $\mathbf X=\mathbf v\,\tau(E)$. Then $\langle v_x^2\tau\rangle=2\langle E\tau\rangle/3m$ and $\langle E\rangle=3k_BT/2$, so
\begin{equation}
\mu=\frac em\,\frac{\langle E\tau\rangle}{\langle E\rangle}
=\frac em\,\frac{\int_0^\infty E^{3/2}\tau(E)e^{-E/k_BT}dE}{\int_0^\infty E^{3/2}e^{-E/k_BT}dE}.
\label{mu}
\end{equation}

\section{Why absorption controls the relaxation}

Equation (\ref{X}) links energies that differ by $\hbar\omega$. Measure $\tau$ in units of $1/(2\alpha\omega)$ and write $p=\kappa\tau$. Take a lower state with $\kappa\ll1$ and the state $\kappa'$ above it. Further absorption from the upper state competes with emission at relative strength of order $N/\kappa$; it is dropped for $N\ll\kappa$. Then, with $b=b(\kappa')$,
\begin{align}
\kappa&=Na\,(p-\bar c\,p'),\\
\kappa'&=(N+1)b\,(p'-\bar c\,p).
\end{align}
The second equation gives $p'=\bar c\,p+\kappa'/[(N+1)b]$. Insert this in the first and use $a/b=\kappa'/\kappa$ from (\ref{db}):
\begin{equation}
\kappa\left[1+\frac{N}{N+1}\,\frac{\bar c\,\kappa'^2}{\kappa^2}\right]=Na\,(1-\bar c^{\,2})\,p .
\label{elim}
\end{equation}
The second term in the bracket is the distance covered while excited. By (\ref{cbar}) it is about $2N/3\kappa$, and at thermal energies, $\kappa\sim\sqrt{k_BT/\hbar\omega}$, it is exponentially small at low temperature. What remains, in ordinary units, is
\begin{equation}
\frac1{\tau(E)}=2\alpha\omega N\,a(\kappa)\,(1-\bar c^{\,2}).
\label{tau}
\end{equation}

One absorption followed by one emission preserves a fraction $\bar c^{\,2}\approx4\kappa^2/9$ of the original direction. The emission is fast but adds no relaxation rate of its own: the electron has to wait for the absorption. Solving the complete set of linked equations at $k_BT/\hbar\omega=0.1$ bears this out. With temperature and Maxwell weight held fixed, tripling the emission strength changes $\mu$ by a factor 0.99995, while doubling the absorption strength multiplies it by 0.50004.

\section{The low-temperature mobility}

With $\operatorname{arsinh}\kappa=\kappa-\kappa^3/6+\dots$, equation (\ref{tau}) becomes
\begin{equation}
2\alpha\omega N\,\tau=\Big(1+\frac{\kappa^2}{6}\Big)\Big(1+\frac{4\kappa^2}{9}\Big)+\dots
=1+\frac{11}{18}\frac{E}{\hbar\omega}+\dots
\end{equation}
In the average (\ref{mu}) the energy contributes $k_BT\,\Gamma(7/2)/\Gamma(5/2)=\tfrac52k_BT$. Therefore
\begin{equation}
\mu=\mu_0\left[1+\frac{55}{36}\frac{k_BT}{\hbar\omega}+\dots\right],\qquad
\mu_0=\frac{e}{2\alpha m\omega N}.
\label{result}
\end{equation}
The coefficient is $55/36=1.5278$; the complete linked equations, solved at $k_BT/\hbar\omega=0.01$ and $0.02$ and extrapolated to zero, give 1.5272.

Since $1/N=e^{\hbar\omega/k_BT}-1$, the slope of $\ln\mu_0$ against $1/k_BT$ is $\hbar\omega(1+N)$, which tends to $\hbar\omega$ on cooling. In the opposite limit $k_BT\gg\hbar\omega$, $N\approx k_BT/\hbar\omega$ and the absorption rate at the band bottom is linear in $T$. Most electrons can then emit as well, and (\ref{result}) no longer applies.

\section{The GaAs film at 100 K}

The inputs are $m=0.067\,m_e$, $\hbar\omega=36$ meV, $\epsilon_\infty=10.9$ and $\epsilon_s=12.9$. They give $\omega=5.469\times10^{13}$ s$^{-1}$, $q_0=0.252$ nm$^{-1}$ and, from (\ref{alpha}), $\alpha=0.0716$. With $k_BT=8.617$ meV, $x=k_BT/\hbar\omega=0.239$ and $N=0.01557$. Then
\begin{equation}
W_0=2(0.0716)(5.469\times10^{13}\,{\rm s^{-1}})(0.01557)=1.22\times10^{11}\,{\rm s^{-1}},
\end{equation}
a lifetime of 8.2 ps, and $\mu_0=e/(mW_0)=2.15\times10^5$ cm$^2$/Vs $=21.5$ m$^2$/Vs.

For an electron that starts at $E=k_BT$, emission from the excited state runs at $3.4\times10^{12}$ s$^{-1}$, some 28 times faster than $W_0$. The mean cosine is 0.30 per event, so 0.09 of the direction survives a round trip.

The first-order bracket in (\ref{result}) equals 1.37, but the complete equations give $\mu/\mu_0=1.13$. Simulated electron paths with the same rates give 1.13 too, so the expansion is at fault. It uses the slow relaxation of the band bottom at all energies. Yet the share of the weight in (\ref{mu}) lying above $\hbar\omega$ exceeds
\begin{equation}
\frac{x^{-3/2}e^{-1/x}}{\Gamma(5/2)}\approx\frac{8.5\times0.0153}{1.33}\approx0.10 ,
\end{equation}
which is the first term of the incomplete gamma function; the rest is positive. At about $k_BT$ above $\hbar\omega$ the larger part of $p'$, the term $\bar c\,p$, gives $\tau'\approx\bar c\,(\kappa/\kappa')\,\tau$, well below $\tau$. This lowers the average. Higher powers of $x$ also enter but matter less: equation (\ref{tau}) averaged over all energies gives 1.31, of which 0.22 comes from states above $\hbar\omega$, where the complete equations give only 0.03. At 100 K, then, $\mu_0$ is good to about 13\% of its own value within the model, and its first correction overshoots.

The local slope of $\ln\mu$ against $1/k_BT$ is 38.3 meV, against $36(1+0.0156)=36.6$ meV for $\mu_0$ alone. The excess arises because $\mu/\mu_0$ itself falls on heating, from 1.17 at 80 K to 1.13 at 100 K.

\section{What a real film adds}

Acoustic phonons and impurities scatter almost elastically. Their momentum-loss rate is the golden-rule rate weighted by $1-c$, and it can be added to the linked equations. The squared matrix elements times $\Omega$ are modelled as
\begin{equation}
\frac{\Xi^2k_BT}{c_l},\qquad \frac{e^2K^2k_BT}{\epsilon q^2},\qquad n\left[\frac{e^2}{\epsilon(q^2+q_D^2)}\right]^2,
\end{equation}
with $\epsilon=\epsilon_s\epsilon_0$ and $q_D^2=e^2n/\epsilon k_BT$. The first follows from a thermal strain energy $k_BT/2$ per mode and a band edge that shifts by $\Xi$ per unit strain. In the second, a fraction $K^2$ of that energy is electrostatic. The third is a screened Coulomb potential for $n$ charged impurities per volume. For it the golden rule is only approximate in the cold: at 60 K, $k_BT=5.2$ meV is close to the donor binding energy of about 5.5 meV, and the phase shifts of the screened donor potential give a rate below the golden-rule value, by about 15\% at $E=k_BT$ and 6\% at $3k_BT$, which would raise the total mobility at 60 K by about 3\%. Rough values are $\Xi=7$ eV, $c_l=140$ GPa, $K^2=0.003$ and $n=10^{14}$ cm$^{-3}$, also taken as the carrier density.

Added one at a time at 100 K, they lower the mobility from $2.44\times10^5$ to $1.79$, $1.65$ and $2.01\times10^5$ cm$^2$/Vs respectively. Together they give $1.17\times10^5$ cm$^2$/Vs, a reduction by a factor 2.1. At 60 K, with $n$ unchanged, the polar value of $4.16\times10^6$ drops to $2.9\times10^5$ cm$^2$/Vs. The seventeenfold rise shrinks to a factor 2.5. In this model the activated law describes the polar part of the scattering, not the total mobility of a cold film.

At 300 K the total is $8.7\times10^3$ cm$^2$/Vs, near the measured room-temperature mobility of pure GaAs, which is roughly $10^4$ cm$^2$/Vs or slightly less. The agreement is only rough: the nonparabolicity introduced below lowers the calculated value at 300 K by about 6 to 11\%, depending on how the Bloch functions are treated. The low impurity density matters mainly in the cold: $10^{14}$ cm$^{-3}$ is very pure, and heavier doping would lower the 100 K value further.

Collisions between carriers are left out, and they matter more on cooling, as phonon absorption becomes rare. Some other omissions can be estimated at 100 K and are small. If the band obeys $E(1+\gamma E)=\hbar^2k^2/2m$ with $\gamma=0.6$ eV$^{-1}$, the rate at $\mathbf k=0$ scales with $dk'/dE$ at $\hbar\omega$. It rises by the factor $(1+2\gamma\hbar\omega)/\sqrt{1+\gamma\hbar\omega}$, or 3\%, if the change of the Bloch functions is ignored. The velocity at a given energy is also smaller, so the polar mobility falls by more, about 7\%; an approximate overlap factor for the Bloch functions brings this back to about 3\%. The ratio of $n$ to the effective density of states is $1.2\times10^{-3}$, so degeneracy is negligible, and $(q_D/q_0)^2=2.6\times10^{-4}$ makes screening of the polar coupling negligible. The field is a tighter limit: with the polar mobility alone, the drift speed would reach $\sqrt{k_BT/m}$ at 62 V/cm, so linear response requires fields well below that. The field must also be low enough for the additional energy exchange assumed above to keep the electrons thermal.

\section{Where weak coupling ends}

The golden rule treats the excited state as sharp, but that state decays by emission. Its width relative to the thermal energy, at $E=\hbar\omega+k_BT$, is
\begin{equation}
\frac{\hbar W_{\rm em}}{k_BT}=\frac{2\alpha(N+1)}{x}\,\frac{\operatorname{arsinh}\sqrt x}{\sqrt{1+x}}
\;\approx\;\frac{2\alpha}{\sqrt x}\qquad(x\ll1).
\label{width}
\end{equation}
It is 0.26 for the film at 100 K, which is tolerable but not negligible. On cooling at fixed $\alpha$ it grows. The picture of separate events between states that are sharp on the thermal scale is therefore safe for $4\alpha^2\ll k_BT/\hbar\omega\ll1$: weak coupling first, low temperature second. For this film $4\alpha^2=0.02$ corresponds to about 9 K. This is a cautious condition, not a proven limit of the mobility formula: relative to $\hbar\omega$ the width is about $2\alpha\sqrt x$, which shrinks on cooling, so the absorption rate itself need not fail there.

Polar oxides are a harder case. Rough values for crystalline ZnO, $m=0.25\,m_e$, $\hbar\omega=72$ meV, $\epsilon_\infty=3.7$ and $\epsilon_s=8.5$, give $\alpha=1.05$. At 300 K the ratio (\ref{width}) is 3.0. The level is then about as wide as $\hbar\omega$ itself and is not a sharp final state, so the derivation of $e/(2\alpha m\omega N)$ does not cover this case. Amorphous oxide films add disorder and band tails, for which a plane-wave state at a sharp band bottom is itself a doubtful starting point.

The numerical output below lists the values for both materials.

\section*{Table of computed values}
\begin{verbatim}
GaAs film, rough inputs:
mass 0.067 m_e; LO energy 36.0 meV; T 100 K
eps_inf 10.9; eps_s 12.9; carriers = impurities 1.0e+14 cm^-3
deformation potential 7.0 eV; stiffness 140 GPa
piezo coupling K^2 0.0030; nonparabolicity 0.6 1/eV
omega = 5.4694e+13 rad/s
alpha = 0.0716
phonon wave number q0 = 0.2516 1/nm
kT = 8.617 meV; x = kT/(hbar omega) = 0.2394
N = 0.01557
2 alpha omega N = 1.2193e+11 1/s
rate from transition probability = 1.2194e+11 1/s
lifetime at band bottom = 8.201 ps
mu0 = 2.1529e+05 cm2/Vs = 21.529 m2/Vs
ladder coefficient = 1.5272; 55/36 = 1.5278
mu/mu0: first order 1.3657; ladder 1.1333; paths 1.1301
polar mobility, ladder = 2.4400e+05 cm2/Vs
mean cosine at E=kT: one event 0.2972; round trip 0.0883
emission rate at hbar omega + kT = 3.3682e+12 1/s
at x=0.1: emission x3 changes mu by factor 0.99995
at x=0.1: absorption x2 changes mu by factor 0.50004
local slope d ln(mu)/d(1/kT) = 38.31 meV
T (K) | N | mu0 | polar ladder | with elastic (cm2/Vs)
60 | 9.474e-04 | 3.539e+06 | 4.157e+06 | 2.938e+05
80 | 5.426e-03 | 6.180e+05 | 7.233e+05 | 1.963e+05
100 | 1.557e-02 | 2.153e+05 | 2.440e+05 | 1.168e+05
150 | 6.578e-02 | 5.097e+04 | 5.189e+04 | 3.853e+04
300 | 3.306e-01 | 1.014e+04 | 9.702e+03 | 8.672e+03
Neglected effects at 100 K:
mobility with acoustic scattering added = 1.786e+05 cm2/Vs
mobility with piezo scattering added = 1.647e+05 cm2/Vs
mobility with impurity scattering added = 2.008e+05 cm2/Vs
upper-state width/kT = 0.257
nonparabolic rise of rate, no overlap factor = 3.21 %
degeneracy measure n/Nc = 1.19e-03
screening measure (q_D/q0)^2 = 2.57e-04
field where drift speed = sqrt(kT/m): 61.64 V/cm
ZnO, rough inputs: mass 0.25 m_e; LO 72 meV; T 300 K
ZnO eps_inf 3.7; eps_s 8.5; alpha = 1.049
ZnO upper-state width/kT = 3.04
\end{verbatim}
